# From image-charge energies to defect eigenvalues through Janak's theorem: test program

```python
"""Result under test: if the image correction to the total energy is
E_corr = A q^2, the localised Kohn-Sham level needs the correction -2 E_corr/q.

q      defect charge in units of e; f = Z - q electrons occupy the level
E_corr E(isolated) - E(periodic), from two self-consistent total energies
shift  eps(isolated) - eps(periodic), from the two sets of eigenvalues
L      edge of the cubic cell; M = second radial moment of the defect charge
The model has a Gaussian core of charge Z, one s level, Hartree and local
exchange energies, all screened by a clamped-ion permittivity. Periodic
copies interact electrostatically; hopping is left out and sized separately.
Internal units are hartree and bohr; output is in eV and nm.
"""
import numpy as np
from scipy.constants import physical_constants, k, e
from scipy.linalg import eigh
from scipy.special import erf, erfc

HA = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e9      # nm
Z = 2.0
EPS_EL, EPS_STATIC = 3.0, 10.0                       # rough, MgO-like
LATTICE_NM, CORE_NM = 0.42, 0.075
CORE_EXPONENT = (BOHR / CORE_NM) ** 2
CELLS = [m * LATTICE_NM / BOHR for m in (2, 3, 4)]

# Number of integer vectors with squared length n, for lattice sums.
NMAX = 16000
one_dim = np.zeros(NMAX + 1)
one_dim[0] = 1
one_dim[np.arange(1, int(np.sqrt(NMAX)) + 1) ** 2] = 2
two_dim = np.convolve(one_dim, one_dim)[:NMAX + 1]
COUNT = np.convolve(two_dim, one_dim)[1:NMAX + 1]
N2 = np.arange(1, NMAX + 1)

# Radial quadrature with the volume element included.
x, w = np.polynomial.legendre.leggauss(300)
R = 17.5 * (x + 1)
WR = 17.5 * w * 4 * np.pi * R**2


class Defect:
    def __init__(self, exponents, mass=1.0):
        self.a = exponents
        total = exponents[:, None] + exponents
        product = np.outer(exponents, exponents)
        self.S = (2 * np.sqrt(product) / total) ** 1.5
        self.T = 3 * product / total * self.S / mass
        self.p = np.concatenate([[CORE_EXPONENT], total.ravel()])
        self.B = self.functions(R)
        self.kernels = {}
        self.results = {}

    def functions(self, r):
        a = self.a.reshape((-1,) + (1,) * np.ndim(r))
        return (2 * a / np.pi) ** 0.75 * np.exp(-a * r**2)

    def kernel(self, L):
        """Coulomb energies of unit Gaussian charges at a common centre."""
        if L not in self.kernels:
            p = self.p
            if L is None:
                mu = np.outer(p, p) / (p[:, None] + p)
                K = 2 * np.sqrt(mu / np.pi)
            else:
                G2 = (2 * np.pi / L) ** 2 * N2
                F = np.exp(-G2 / (4 * p[:, None]))
                K = (F * (4 * np.pi / L**3 * COUNT / G2)) @ F.T
            self.kernels[L] = K
        return self.kernels[L]

    def solve(self, q, L=None):
        key = (q, L)
        if key in self.results:
            return self.results[key]
        f = Z - q
        K = self.kernel(L)
        D = np.zeros_like(self.S)
        old = 0.0
        for _ in range(100):
            charges = np.concatenate([[Z], -f * (D * self.S).ravel()])
            v = -self.S * (K @ charges)[1:].reshape(D.shape) / EPS_EL
            n = np.maximum(f * np.sum((D @ self.B) * self.B, axis=0), 0)
            vx = -np.cbrt(3 * n / np.pi) / EPS_EL
            h = self.T + v + (self.B * (WR * vx)) @ self.B.T
            values, vectors = eigh(h, self.S)
            c = vectors[:, 0]
            change, old = abs(values[0] - old), values[0]
            D = 0.5 * D + 0.5 * np.outer(c, c)
        assert change < 1e-8, "self-consistency not reached"
        D = np.outer(c, c)
        charges = np.concatenate([[Z], -f * (D * self.S).ravel()])
        n = f * (c @ self.B) ** 2
        exchange = -0.75 * np.cbrt(3 / np.pi) * np.sum(WR * n ** (4 / 3))
        energy = (f * np.sum(D * self.T)
                  + (0.5 * charges @ K @ charges + exchange) / EPS_EL)
        result = dict(E=energy, level=values[0], c=c, charges=charges,
                      M=np.sum(charges * 1.5 / self.p),
                      r2=np.sum(WR * R**2 * (c @ self.B) ** 2))
        self.results[key] = result
        return result

    def corrections(self, q, L):
        iso, per = self.solve(q), self.solve(q, L)
        return iso["E"] - per["E"], iso["level"] - per["level"]

    def hopping(self, q, L):
        """Two-centre matrix element of the isolated Kohn-Sham potential."""
        s = self.solve(q)
        phi = s["c"] @ self.B
        n = (Z - q) * phi**2
        v = -np.cbrt(3 * n / np.pi)
        v -= np.sum(s["charges"][:, None]
                    * erf(np.sqrt(self.p)[:, None] * R) / R, axis=0)
        u, wu = np.polynomial.legendre.leggauss(80)
        distance = np.sqrt(R[:, None]**2 + L**2 - 2 * L * R[:, None] * u)
        neighbour = np.tensordot(s["c"], self.functions(distance), axes=1)
        return np.sum(WR * phi * v / EPS_EL * (neighbour @ wu) / 2)


# Madelung constant of a point charge in a cubic cell with background (Ewald).
eta = np.pi
near = slice(0, 60)
alpha = -(np.sum(COUNT[near] * np.exp(-np.pi**2 * N2[near] / eta)
                 / (np.pi * N2[near]))
          + np.sum(COUNT[near] * erfc(np.sqrt(eta * N2[near]))
                   / np.sqrt(N2[near]))
          - np.pi / eta - 2 * np.sqrt(eta / np.pi))

model = Defect(np.geomspace(0.02, 3.0, 10))
print(f"lattice constant {LATTICE_NM:.2f} nm, core width {CORE_NM:.3f} nm")
print(f"permittivity: electronic {EPS_EL:.1f}, static {EPS_STATIC:.1f}")
print(f"core charge {Z:.0f} e, Madelung constant {alpha:.6f}")
for q in (0.0, 1.0, 2.0):
    s = model.solve(q)
    print(f"isolated q={q:.0f}: level {s['level']*HA:.4f} eV, "
          f"rms radius {np.sqrt(s['r2'])*BOHR:.4f} nm, "
          f"M {s['M']*BOHR**2:.5f} e nm^2")

# Janak's theorem: eigenvalue against the slope of the total energy.
step = 0.01
for name, L in (("isolated", None), ("periodic, middle cell", CELLS[1])):
    slope = (model.solve(1 - step, L)["E"]
             - model.solve(1 + step, L)["E"]) / (2 * step)
    level = model.solve(1.0, L)["level"]
    assert abs(slope - level) * HA < 1e-4
    print(f"Janak q=1 {name}: dE/df {slope*HA:.5f}, level {level*HA:.5f} eV")

# The rule, the image energy and the remainder, cell by cell.
M1 = model.solve(1.0)["M"]
dM = (model.solve(1 + step)["M"] - model.solve(1 - step)["M"]) / (2 * step)
print(f"dM/dq at q=1: {dM*BOHR**2:.5f} e nm^2")
for L in CELLS:
    b = 2 * np.pi / (3 * EPS_EL * L**3)
    print(f"cell L = {L*BOHR:.2f} nm")
    for q in (1.0, 2.0):
        E_corr, shift = model.corrections(q, L)
        rule = -2 * E_corr / q
        raw = model.solve(q, L)["level"]
        print(f" q={q:.0f}: raw level {raw*HA:.4f}, E_corr {E_corr*HA:.4f} eV")
        print(f"  -2E_corr/q {rule*HA:.4f}, true shift {shift*HA:.4f}, "
              f"corrected level {(raw+rule)*HA:.4f} eV")
        if L == CELLS[-1]:
            assert abs(shift / rule - 1) < 0.05
        if q == 1:
            tolerance = 0.15 * (CELLS[0] / L) ** 3
            leading = alpha * q**2 / (2 * EPS_EL * L)
            image = leading - b * q * M1
            remainder = b * (q * dM - M1)
            assert abs((E_corr - leading) / (image - leading) - 1) < tolerance
            assert abs((shift - rule) / remainder - 1) < tolerance
            print(f"  image formula {image*HA:.4f} eV (1/L part "
                  f"{leading*HA:.4f})")
            print(f"  remainder: computed {(shift-rule)*HA:.4f}, "
                  f"formula {remainder*HA:.4f} eV")

# Quadratic scaling improves with cell size.
ratios = [model.corrections(2.0, L)[0] / model.corrections(1.0, L)[0]
          for L in CELLS]
assert abs(ratios[2] - 4) < abs(ratios[1] - 4) < abs(ratios[0] - 4)
assert abs(ratios[2] - 4) < 0.15
print("E_corr(2)/E_corr(1), three cells:", *[f"{v:.4f}" for v in ratios])

# Neutral defect: no quadratic term, but a small moment term survives.
L = CELLS[1]
neutral = model.corrections(0.0, L)[1]
expected = 2 * np.pi * model.solve(0.0)["M"] / (3 * EPS_EL * L**3)
assert abs(neutral / expected - 1) < 0.05
print(f"neutral level shift, middle cell: computed {neutral*HA:.4f}, "
      f"formula {expected*HA:.4f} eV")

# Transition energy: difference of E_corr against the mean endpoint shift.
E1, shift1 = model.corrections(1.0, CELLS[-1])
E2, shift2 = model.corrections(2.0, CELLS[-1])
mean_shift = -(shift1 + shift2) / 2
assert abs(E2 - E1 - mean_shift) * HA < 0.005
print(f"largest cell: E_corr(2)-E_corr(1) {(E2-E1)*HA:.4f}, "
      f"minus mean shift {mean_shift*HA:.4f} eV")

# Extrapolation uses only the raw eigenvalues of the three cells.
inverse = 1 / np.array(CELLS)
matrix = np.column_stack([np.ones(3), inverse, inverse**3])
raw_levels = [model.solve(1.0, L)["level"] for L in CELLS]
limit, slope, cubic = np.linalg.solve(matrix, raw_levels)
assert abs(limit - model.solve(1.0)["level"]) * HA < 0.02
assert abs(slope / (alpha / EPS_EL) - 1) < 0.03
print(f"extrapolated q=1 level {limit*HA:.4f} eV")
print(f"1/L slope: fit {slope*HA*BOHR:.4f}, "
      f"alpha q/epsilon {alpha/EPS_EL*HA*BOHR:.4f} eV nm")

# Basis convergence of the level and of the rule.
fine = Defect(np.geomspace(0.015, 4.0, 12))
level_change = fine.solve(1.0)["level"] - model.solve(1.0)["level"]
rule_change = -2 * (fine.corrections(1.0, L)[0] - model.corrections(1.0, L)[0])
assert abs(level_change) * HA < 0.005 and abs(rule_change) * HA < 0.002
print(f"basis 10 to 12: level change {level_change*HA:.1e}, "
      f"rule change {rule_change*HA:.1e} eV")

# Rough estimates of effects left out of the model. The two-centre hopping
# scale can fall several times short of the level shift at the Gamma point.
print(f"q=1 middle cell, 1/L shift: clamped ions {-alpha/EPS_EL/L*HA:.4f}, "
      f"static screening {-alpha/EPS_STATIC/L*HA:.4f} eV")
for cell in CELLS:
    print(f"six-neighbour hopping scale, L={cell*BOHR:.2f} nm: "
          f"{6*abs(model.hopping(1.0, cell))*HA:.1e} eV")
light = Defect(np.geomspace(0.01, 3.0, 11), mass=0.5)
E_light, shift_light = light.corrections(1.0, L)
print(f"half electron mass, middle cell: rule {-2*E_light*HA:.4f}, "
      f"true shift {shift_light*HA:.4f} eV")
print(f"thermal energy at 300 K: {k*300/e:.4f} eV")
print("OK")
```

It prints:

```
lattice constant 0.42 nm, core width 0.075 nm
permittivity: electronic 3.0, static 10.0
core charge 2 e, Madelung constant 2.837297
isolated q=0: level -1.0130 eV, rms radius 0.2484 nm, M -0.10657 e nm^2
isolated q=1: level -2.7641 eV, rms radius 0.2086 nm, M -0.02662 e nm^2
isolated q=2: level -4.0954 eV, rms radius 0.1957 nm, M 0.01687 e nm^2
Janak q=1 isolated: dE/df -2.76409, level -2.76409 eV
Janak q=1 periodic, middle cell: dE/df -1.69843, level -1.69843 eV
dM/dq at q=1: 0.05689 e nm^2
cell L = 0.84 nm
 q=1: raw level -1.1942, E_corr 0.8586 eV
  -2E_corr/q -1.7172, true shift -1.5698, corrected level -2.9114 eV
  image formula 0.8558 eV (1/L part 0.8106)
  remainder: computed 0.1474, formula 0.1417 eV
 q=2: raw level -1.0191, E_corr 3.1853 eV
  -2E_corr/q -3.1853, true shift -3.0763, corrected level -4.2044 eV
cell L = 1.26 nm
 q=1: raw level -1.6984, E_corr 0.5540 eV
  -2E_corr/q -1.1080, true shift -1.0657, corrected level -2.8065 eV
  image formula 0.5538 eV (1/L part 0.5404)
  remainder: computed 0.0424, formula 0.0420 eV
 q=2: raw level -1.9813, E_corr 2.1447 eV
  -2E_corr/q -2.1447, true shift -2.1141, corrected level -4.1260 eV
cell L = 1.68 nm
 q=1: raw level -1.9599, E_corr 0.4110 eV
  -2E_corr/q -0.8220, true shift -0.8042, corrected level -2.7819 eV
  image formula 0.4110 eV (1/L part 0.4053)
  remainder: computed 0.0178, formula 0.0177 eV
 q=2: raw level -2.4940, E_corr 1.6141 eV
  -2E_corr/q -1.6141, true shift -1.6014, corrected level -4.1082 eV
E_corr(2)/E_corr(1), three cells: 3.7099 3.8712 3.9273
neutral level shift, middle cell: computed -0.0535, formula -0.0536 eV
largest cell: E_corr(2)-E_corr(1) 1.2031, minus mean shift 1.2028 eV
extrapolated q=1 level -2.7643 eV
1/L slope: fit 1.3623, alpha q/epsilon 1.3619 eV nm
basis 10 to 12: level change -4.5e-04, rule change -1.5e-04 eV
q=1 middle cell, 1/L shift: clamped ions -1.0808, static screening -0.3243 eV
six-neighbour hopping scale, L=0.84 nm: 1.6e-01 eV
six-neighbour hopping scale, L=1.26 nm: 2.3e-03 eV
six-neighbour hopping scale, L=1.68 nm: 1.5e-05 eV
half electron mass, middle cell: rule -1.1863, true shift -1.0561 eV
thermal energy at 300 K: 0.0259 eV
OK
```
